# Why oxide growth fed by dissolved atoms follows root oxygen pressure: test program

```python
"""
Result under test: if dissolved oxygen atoms at the surface are dilute and in
equilibrium with O2 gas, growth is linear in their concentration, and solute
metal diffusion to the front is negligible, oxide growth at fixed thickness
has a rate proportional to sqrt(p_O2).
Symbols: kappa = p_O^2/p_O2; N = dissolved O per host atom; b = bound O per
host atom in the oxidised zone; eps = N/b; D = oxygen diffusivity;
k = front reaction velocity; x = depth of the oxidised zone.
Example: internal oxidation of Ag with 1 at.% In, using rough typical inputs.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import erf, erfcx

kB, h, c, eV = sc.k, sc.h, sc.c, sc.e
torr = sc.torr
mass_O = 15.999 * sc.atomic_mass
bond_eV = 5.12          # rounded O2 dissociation energy at 0 K
rot_cm, vib_cm = 1.44, 1556.0


def partition_densities(T):
    """Internal and translational partition functions per volume."""
    beta_cm = h * c * 100 / (kB * T)
    trans = (2 * np.pi * mass_O * kB * T / h**2) ** 1.5
    atom = trans * (5 + 3 * np.exp(-158 * beta_cm) + np.exp(-227 * beta_cm))
    electronic = 3 + 2 * np.exp(-0.98 * eV / (kB * T))
    molecule = (trans * 2**1.5 * electronic / (2 * rot_cm * beta_cm)
                / (1 - np.exp(-vib_cm * beta_cm)))
    return atom, molecule


def kappa(T):
    qa, qm = partition_densities(T)
    return kB * T * qa**2 / qm * np.exp(-bond_eV * eV / (kB * T))


def atomic_pressure(P, T):
    K = kappa(T)
    return 2 * P / (1 + np.sqrt(1 + 4 * P / K))


def minimised_gas(nuclei, T):
    """Total and atomic pressure from the minimum of Helmholtz energy."""
    qa, qm = partition_densities(T)

    def free_energy(f):
        na, nm = f * nuclei, (1 - f) * nuclei / 2
        value = na * (np.log(na / qa) - 1)
        value += nm * (np.log(nm / qm) - 1 - bond_eV * eV / (kB * T))
        return value / nuclei
    f = minimize_scalar(free_energy, bounds=(1e-9, 1 - 1e-9),
                        method="bounded", options={"xatol": 1e-11}).x
    return (1 + f) / 2 * nuclei * kB * T, f * nuclei * kB * T


# Gas equilibrium and its local pressure exponent, at appreciable dissociation
for T in (2600.0, 3000.0, 3500.0):
    for P in (7.6 * torr, 760 * torr):
        nuclei = 2 * P / (kB * T)
        total, atoms = minimised_gas(nuclei, T)
        assert abs(atoms / atomic_pressure(total, T) - 1) < 1e-5
        lo = minimised_gas(nuclei * np.exp(-0.02), T)
        hi = minimised_gas(nuclei * np.exp(0.02), T)
        slope = np.log(hi[1] / lo[1]) / np.log(hi[0] / lo[0])
        assert abs(slope - 1 / (2 - atoms / total)) < 1e-3

# Rough example inputs
T = 1000.0
pressures = np.array([760.0, 76.0, 7.6])
N_ref = 2e-4             # dissolved O per Ag at 760 Torr
D_O, D_In = 1.5e-5, 5e-10  # cm2/s
N_In, O_per_In = 0.01, 1.5
density_Ag = 5.9e22      # atoms/cm3
b = N_In * O_per_In
hour = 3600.0
depth_ref = 0.01         # cm

# Dissolution directly from O2: no gas-phase atom appears in this minimisation
qa, qm = partition_densities(T)


def half_mu_O2(p):
    return 0.5 * (-bond_eV * eV - kB * T * np.log(qm * kB * T / p))


site_energy = half_mu_O2(760 * torr) - kB * T * np.log(N_ref)


def minimised_solution(p):
    drive = (half_mu_O2(p) - site_energy) / (kB * T)

    def free_energy(log_n):
        n = np.exp(log_n)
        return n * (log_n - drive) + (1 - n) * np.log1p(-n)
    best = minimize_scalar(free_energy, bounds=(-16, -2), method="bounded",
                           options={"xatol": 1e-10})
    return np.exp(best.x)


henry = np.exp(-site_energy / (kB * T)) / (qa * kB * T)
N_direct = np.array([minimised_solution(p * torr) for p in pressures])
p_atom = atomic_pressure(pressures * torr, T)
N_henry = henry * p_atom
assert np.allclose(N_direct, N_henry, rtol=3e-4)
assert np.allclose(N_direct / (1 - N_direct), N_henry, rtol=1e-5)


def moving_front(eps, depths):
    """Transient diffusion and front reaction; length D/k, time D/k^2."""
    cells = 30
    y = np.linspace(0, 1, cells + 1)
    dy = y[1]

    def rhs(x, state):
        u = np.concatenate(([1.0], state[:-1]))
        speed = eps * u[-1]
        edge = -x * u[-1] * (1 + speed)
        curve = (u[2:] - 2 * u[1:-1] + u[:-2]) / dy**2
        grad = (u[2:] - u[:-2]) / (2 * dy)
        inner = curve / x**2 + y[1:-1] * speed / x * grad
        last = 2 * (u[-2] - u[-1] + dy * edge) / (dy * x)**2
        last += speed / x * edge
        return np.append(np.append(inner, last) / speed, 1 / speed)
    x0 = 0.01
    start = np.append(1 - y[1:] * x0 / (1 + x0), (x0 + x0**2 / 2) / eps)
    run = solve_ivp(rhs, (x0, depths[-1]), start, method="Radau",
                    t_eval=depths, rtol=1e-7, atol=1e-9)
    assert run.success
    return run.y[-1], eps * run.y[-2]


# Growth law, equal-depth rate ratio and dissolved-inventory correction
depths = np.array([0.1, 1.0, 10.0, 100.0])
eps_direct = N_direct / b
front_runs = [moving_front(eps_direct[i], depths) for i in (0, 2)]
for i, (times, speeds) in zip((0, 2), front_runs):
    eps = eps_direct[i]
    law_time = (depths + depths**2 / 2) / eps
    assert np.all(abs(times / law_time - 1) < eps)
    assert np.all(abs(speeds * (1 + depths) / eps - 1) < eps)
    excess = times[-1] / law_time[-1] - 1
    assert abs(excess / (eps / 3) - 1) < 0.05
rate_ratios = front_runs[0][1] / front_runs[1][1]
assert np.all(abs(rate_ratios / np.sqrt(100) - 1) < 0.01)


def similarity_gamma(eps, phi):
    """Depth is 2*gamma*sqrt(D_O*t); phi is D_O/D_solute."""
    def balance(g):
        supply = eps * np.exp(-g**2) / erf(g)
        return supply - 1 / (np.sqrt(phi) * erfcx(g * np.sqrt(phi)))
    return brentq(balance, 1e-4, 2)


def shooting_gamma(eps, phi):
    """Solve both scaled diffusion equations numerically."""
    def balance(speed):
        opts = dict(rtol=1e-9, atol=1e-12)
        inside = solve_ivp(lambda y, s: [s[1], -speed * y * s[1]],
                           (0, 1), [0, 1], **opts).y[:, -1]
        outside = solve_ivp(lambda y, s: [s[1], -speed * phi * y * s[1]],
                            (1, 8), [0, 1], **opts).y[:, -1]
        return eps * inside[1] / inside[0] - 1 / (phi * outside[0])
    return np.sqrt(brentq(balance, 0.05, 3) / 2)


for eps, phi in ((0.5, 10.0), (0.3, 20.0)):
    assert abs(similarity_gamma(eps, phi) / shooting_gamma(eps, phi) - 1) < 1e-4


# Slow surface dissociation in series with linear transport
def uptake(p, sticking, transport=1.0):
    def balance(J):
        return sticking * (p - (J / transport)**2) - J
    return brentq(balance, 0, transport * np.sqrt(p), xtol=1e-14)


step = 1e-3
for sticking in (0.01, 1.0, 100.0):
    slope = np.log(uptake(np.exp(step), sticking)
                   / uptake(np.exp(-step), sticking)) / (2 * step)
    share = uptake(1.0, sticking) / sticking
    assert abs(slope - 1 / (2 - share)) < 1e-5

# Parallel atomic and molecular channels
for share in (0.1, 0.5, 0.9):
    def rate(p):
        return (1 - share) * np.sqrt(p) + share * p
    slope = np.log(rate(np.exp(step)) / rate(np.exp(-step))) / (2 * step)
    assert abs(slope - (1 + share) / 2) < 1e-5

# Example results and neglected effects
eps_model = N_henry / b
depth = np.sqrt(2 * D_O * eps_model * hour)
speed = D_O * eps_model / depth_ref
gamma = np.array([similarity_gamma(e, D_O / D_In) for e in eps_model])
depth_full = 2 * gamma * np.sqrt(D_O * hour)
demand = density_Ag * D_O * N_henry / depth_ref
hit_O2 = pressures * torr / np.sqrt(2 * np.pi * 2 * mass_O * kB * T) * 1e-4
hit_O = p_atom / np.sqrt(2 * np.pi * mass_O * kB * T) * 1e-4
uptake_share = 1 - 0.99**2
needed_probability = demand / (uptake_share * 2 * hit_O2)
oxide_free_energy, activity_In = -6.2, 1e-3  # eV/In2O3; rough inputs
root_p_front = np.exp((oxide_free_energy * eV / (kB * T)
                       - 2 * np.log(activity_In)) / 3)
front_fraction = root_p_front / np.sqrt(pressures * torr / sc.bar)
volume_ratio = 2.0       # oxide volume per In / volume per Ag, rough
depth_exponent = np.log(depth[0] / depth[2]) / np.log(100)
full_exponent = np.log(depth_full[0] / depth_full[2]) / np.log(100)
assert abs(depth_exponent - 0.25) < 1e-6

print(f"Temperature: {T:.0f} K; O2 bond energy input: {bond_eV:.2f} eV")
print(f"Indium fraction: {N_In:.3f}; bound O per Ag-site b: {b:.4f}")
print(f"D_O: {D_O:.2e} cm2/s; D_In: {D_In:.2e} cm2/s (rough)")
print(f"Ag density input: {density_Ag:.2e} atoms/cm3 (rough)")
print(f"kappa = p_O^2/p_O2: {kappa(T)/torr:.3e} Torr")
for i, p in enumerate(pressures):
    print(f"--- O2 pressure: {p:.1f} Torr ---")
    print(f"Atomic pressure: {p_atom[i]/torr:.3e} Torr")
    print(f"Atomic gas fraction: {p_atom[i]/(p*torr):.3e}")
    print(f"Dissolved O per Ag: {N_henry[i]:.3e}; eps: {eps_model[i]:.3e}")
    print(f"Front speed at 100 um: {speed[i]*6e5:.3f} um/min")
    print(f"Depth after 1 h, simple law: {depth[i]*1e4:.1f} um")
    print(f"Depth with inventory and In diffusion: {depth_full[i]*1e4:.1f} um")
    print(f"Oxygen demand at 100 um: {demand[i]:.3e} atoms/(cm2 s)")
    print(f"Gas-atom impingement / demand: {hit_O[i]/demand[i]:.3e}")
    print(f"Dissociation probability for 1% deficit: {needed_probability[i]:.3e}")
    print(f"Residual front oxygen / surface oxygen: {front_fraction[i]:.3e}")
print(f"Speed ratio, 760 to 7.6 Torr: {speed[0]/speed[2]:.3f}")
print(f"Depth ratio, 760 to 7.6 Torr: {depth[0]/depth[2]:.3f}")
print(f"Depth exponent, simple law: {depth_exponent:.4f}")
print(f"Depth exponent with both corrections: {full_exponent:.4f}")
print(f"Moving-front speed ratio at depth D/k: {rate_ratios[1]:.4f}")
print(f"Moving-front speed ratio at depth 100 D/k: {rate_ratios[3]:.4f}")
print(f"Inventory time correction at 760 Torr: {100*eps_model[0]/3:.3f} %")
print(f"Exponent at the 1% surface deficit: {1/(2-uptake_share):.4f}")
print(f"Oxide volume fraction, rough: {100*N_In*volume_ratio:.1f} %")
print(f"In2O3 free energy input: {oxide_free_energy:.1f} eV per formula unit")
print(f"Indium activity input: {activity_In:.1e} (rough)")
for p in (760.0, 7.6):
    y = atomic_pressure(p * torr, 3000.0) / (p * torr)
    print(f"3000 K, {p:.1f} Torr total: atom fraction {y:.4f}, "
          f"exponent {1/(2-y):.4f}")
print("all assertions hold")
```

Output:

```
Temperature: 1000 K; O2 bond energy input: 5.12 eV
Indium fraction: 0.010; bound O per Ag-site b: 0.0150
D_O: 1.50e-05 cm2/s; D_In: 5.00e-10 cm2/s (rough)
Ag density input: 5.90e+22 atoms/cm3 (rough)
kappa = p_O^2/p_O2: 1.777e-17 Torr
--- O2 pressure: 760.0 Torr ---
Atomic pressure: 1.162e-07 Torr
Atomic gas fraction: 1.529e-10
Dissolved O per Ag: 2.000e-04; eps: 1.333e-02
Front speed at 100 um: 12.000 um/min
Depth after 1 h, simple law: 379.5 um
Depth with inventory and In diffusion: 378.2 um
Oxygen demand at 100 um: 1.770e+16 atoms/(cm2 s)
Gas-atom impingement / demand: 1.823e-03
Dissociation probability for 1% deficit: 2.980e-06
Residual front oxygen / surface oxygen: 3.816e-09
--- O2 pressure: 76.0 Torr ---
Atomic pressure: 3.675e-08 Torr
Atomic gas fraction: 4.835e-10
Dissolved O per Ag: 6.325e-05; eps: 4.216e-03
Front speed at 100 um: 3.795 um/min
Depth after 1 h, simple law: 213.4 um
Depth with inventory and In diffusion: 212.4 um
Oxygen demand at 100 um: 5.597e+15 atoms/(cm2 s)
Gas-atom impingement / demand: 1.823e-03
Dissociation probability for 1% deficit: 9.423e-06
Residual front oxygen / surface oxygen: 1.207e-08
--- O2 pressure: 7.6 Torr ---
Atomic pressure: 1.162e-08 Torr
Atomic gas fraction: 1.529e-09
Dissolved O per Ag: 2.000e-05; eps: 1.333e-03
Front speed at 100 um: 1.200 um/min
Depth after 1 h, simple law: 120.0 um
Depth with inventory and In diffusion: 118.5 um
Oxygen demand at 100 um: 1.770e+15 atoms/(cm2 s)
Gas-atom impingement / demand: 1.823e-03
Dissociation probability for 1% deficit: 2.980e-05
Residual front oxygen / surface oxygen: 3.816e-08
Speed ratio, 760 to 7.6 Torr: 10.000
Depth ratio, 760 to 7.6 Torr: 3.162
Depth exponent, simple law: 0.2500
Depth exponent with both corrections: 0.2519
Moving-front speed ratio at depth D/k: 9.9634
Moving-front speed ratio at depth 100 D/k: 9.9584
Inventory time correction at 760 Torr: 0.444 %
Exponent at the 1% surface deficit: 0.5050
Oxide volume fraction, rough: 2.0 %
In2O3 free energy input: -6.2 eV per formula unit
Indium activity input: 1.0e-03 (rough)
3000 K, 760.0 Torr total: atom fraction 0.1071, exponent 0.5283
3000 K, 7.6 Torr total: atom fraction 0.6605, exponent 0.7465
all assertions hold
```
